# Saturation, Power Broadening and Coherent Scattering of a Two-Level Atom: a numerical check

```python
# Result under test, for a closed two-level atom damped only by spontaneous emission:
#   saturation intensity  Isat = pi h c Gamma / (3 lambda^3),
#   excitation line width (FWHM) = Gamma sqrt(1 + s0),
#   coherent fraction of the scattered light = 1 / (1 + s).
# Gamma: decay rate; lambda: transition wavelength; Omega: Rabi frequency;
# Delta: laser minus atomic frequency; s0 = 2 Omega^2/Gamma^2 = I/Isat;
# s = s0/(1 + 4 Delta^2/Gamma^2).  Matrices use the order (ground, excited).
# Bloch-equation tests use Gamma = 1; the atom is hydrogen 1s-2p without spin,
# nonrelativistic, with an infinitely heavy nucleus.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

identity = np.eye(2, dtype=complex)
lowering = np.array([[0, 1], [0, 0]], dtype=complex)
raising = lowering.conj().T
excited = raising @ lowering


def liouvillian(hamiltonian, extra_dephasing=0.0):
    """Master-equation generator acting on the row-flattened density matrix."""
    result = -1j * (np.kron(hamiltonian, identity)
                    - np.kron(identity, hamiltonian.T))
    for jump in (lowering, np.sqrt(2 * extra_dephasing) * excited):
        product = jump.conj().T @ jump
        result = result + np.kron(jump, jump.conj()) - 0.5 * (
            np.kron(product, identity) + np.kron(identity, product.T))
    return result


def null_state(generator):
    """Unit-trace density matrix annihilated by the generator."""
    rows = np.vstack([generator, identity.reshape(1, 4)])
    target = np.array([0, 0, 0, 0, 1], dtype=complex)
    return np.linalg.lstsq(rows, target, rcond=None)[0].reshape(2, 2)


def rotating_generator(rabi, detuning, extra_dephasing=0.0):
    hamiltonian = -detuning * excited + 0.5 * rabi * (raising + lowering)
    return liouvillian(hamiltonian, extra_dephasing)


def steady(rabi, detuning, extra_dephasing=0.0):
    return null_state(rotating_generator(rabi, detuning, extra_dephasing))


def population(rabi, detuning):
    return steady(rabi, detuning)[1, 1].real


def coherent_fraction(rho):
    return abs(rho[1, 0])**2 / rho[1, 1].real


def numerical_width(rabi):
    peak = population(rabi, 0.0)
    return 2 * brentq(lambda x: population(rabi, x) - peak / 2, 0.0, 50.0)


# Steady state, with and without extra dephasing, against the derived formulas.
for rabi in (0.2, 0.9, 3.0):
    for detuning in (-1.3, 0.0, 0.6):
        rho = steady(rabi, detuning)
        s = 2 * rabi**2 / (1 + 4 * detuning**2)
        coherence = -0.5j * rabi / (0.5 - 1j * detuning) / (1 + s)
        assert abs(rho[1, 1] - s / (2 * (1 + s))) < 1e-11
        assert abs(rho[1, 0] - coherence) < 1e-11
        assert abs(coherent_fraction(rho) - 1 / (1 + s)) < 1e-10
        gamma_perp = 0.5 + 0.4
        s_deph = rabi**2 * gamma_perp / (gamma_perp**2 + detuning**2)
        rho = steady(rabi, detuning, 0.4)
        assert abs(rho[1, 1] - s_deph / (2 * (1 + s_deph))) < 1e-11
        assert abs(coherent_fraction(rho)
                   - 1 / (2 * gamma_perp * (1 + s_deph))) < 1e-10
    assert abs(numerical_width(rabi) - np.sqrt(1 + 2 * rabi**2)) < 1e-8

# Frequency-integrated incoherent spectrum from quantum regression.
# The shift of the generator acts only on its zero mode, absent from the source.
angles = (np.arange(4000) + 0.5) * np.pi / 4000 - np.pi / 2
frequencies = np.tan(angles)
incoherent_results = []
for rabi, detuning in ((0.5, 0.0), (1.5, 0.7)):
    generator = rotating_generator(rabi, detuning)
    rho = null_state(generator)
    source = lowering @ rho - np.trace(lowering @ rho) * rho
    shifted = generator - np.outer(rho.reshape(4), identity.reshape(4))
    matrices = 1j * frequencies[:, None, None] * np.eye(4) - shifted
    right_side = np.broadcast_to(source.reshape(1, 4, 1), (4000, 4, 1))
    response = np.linalg.solve(matrices, right_side)[:, :, 0]
    spectrum = (response @ raising.T.reshape(4)).real / np.pi
    area = np.sum(spectrum / np.cos(angles)**2) * np.pi / 4000
    fraction = area / rho[1, 1].real
    s = 2 * rabi**2 / (1 + 4 * detuning**2)
    assert abs(fraction - s / (1 + s)) < 1e-6
    incoherent_results.append((s, fraction))

# Full oscillating drive: periodic state without the rotating-wave approximation.
# Remaining differences are of order Omega/omega, hence the tolerance.
# Holding the field constant within each step lowers the population by about 4e-6,
# so the sixth decimal of the printed full-drive value is not converged.
drive_frequency, rabi, detuning, steps = 200.0, 1.0, 0.7, 300
time_step = 2 * np.pi / drive_frequency / steps
propagators = []
period_map = np.eye(4, dtype=complex)
for j in range(steps):
    phase = 2 * np.pi * (j + 0.5) / steps
    hamiltonian = ((drive_frequency - detuning) * excited
                   + rabi * np.cos(phase) * (raising + lowering))
    propagator = expm(liouvillian(hamiltonian) * time_step)
    propagators.append(propagator)
    period_map = propagator @ period_map
state = null_state(period_map - np.eye(4)).reshape(4)
samples = []
for propagator in propagators:
    state = propagator @ state
    samples.append(state[3].real)
full_population = np.mean(samples)
rwa_population = population(rabi, detuning)
assert abs(full_population / rwa_population - 1) < 0.01

# Exponential decay into a discretized flat continuum at the golden-rule rate.
# The rate is a mean between one and three lifetimes; the finite band changes it
# by a fraction of roughly Gamma/(pi times half the band), and the instantaneous
# rate varies more than that.
spacing = 0.2
mode_energies = np.arange(-500, 501) * spacing
coupling = np.sqrt(spacing / (2 * np.pi))
continuum = np.diag(np.concatenate([[0.0], mode_energies]))
continuum[0, 1:] = continuum[1:, 0] = coupling
values, vectors = np.linalg.eigh(continuum)
survival = [abs(np.sum(vectors[0]**2 * np.exp(-1j * values * t)))**2
            for t in (1.0, 3.0)]
decay_ratio = np.log(survival[0] / survival[1]) / 2.0
assert abs(decay_ratio - 1) < 0.01

# Hydrogen wavefunctions: Schroedinger equation and normalization, atomic units.
r = sp.symbols('r', positive=True)
radial_1s = 2 * sp.exp(-r)
radial_2p = r * sp.exp(-r / 2) / (2 * sp.sqrt(6))
energies = []
for radial, ell in ((radial_1s, 0), (radial_2p, 1)):
    u = r * radial
    energy = sp.simplify((-sp.diff(u, r, 2) / 2
                          + (sp.Rational(ell * (ell + 1), 2) / r**2 - 1 / r)
                          * u) / u)
    assert not energy.free_symbols
    assert sp.integrate(u**2, (r, 0, sp.oo)) == 1
    energies.append(float(energy))
omega = energies[1] - energies[0]
radial_product = sp.lambdify(r, radial_1s * radial_2p * r**3, 'numpy')
radial_part = quad(radial_product, 0, 80, epsabs=1e-12, epsrel=1e-12)[0]
angular_part = quad(lambda x: np.sqrt(3) / 2 * x**2, -1, 1)[0]
dipole = radial_part * angular_part

# Decay rate: explicit sum over directions and two polarizations.
c_au = 1 / const.fine_structure
direction = np.array([0.36, 0.48, 0.80])
dipole_vector = dipole * direction
nodes, weights = np.polynomial.legendre.leggauss(12)
mode_sum = 0.0
classical_flux = 0.0
test_coherence = abs(steady(0.8, 0.3)[1, 0])
mean_dipole = 2 * test_coherence * dipole_vector
for cosine, weight in zip(nodes, weights):
    sine = np.sqrt(1 - cosine**2)
    for phi in np.arange(16) * np.pi / 8:
        cp, sn = np.cos(phi), np.sin(phi)
        normal = np.array([sine * cp, sine * sn, cosine])
        polar_one = np.array([cosine * cp, cosine * sn, -sine])
        polar_two = np.array([-sn, cp, 0.0])
        solid_angle = weight * np.pi / 8
        mode_sum += solid_angle * ((dipole_vector @ polar_one)**2
                                   + (dipole_vector @ polar_two)**2)
        far_field = (omega / c_au)**2 * np.cross(
            normal, np.cross(normal, mean_dipole))
        classical_flux += (solid_angle * c_au / (8 * np.pi)
                           * (far_field @ far_field))
gamma = omega**3 / (2 * np.pi * c_au**3) * mode_sum
assert abs(gamma / (4 * omega**3 * dipole**2 / (3 * c_au**3)) - 1) < 1e-10
classical_ratio = classical_flux / (omega * gamma * test_coherence**2)
assert abs(classical_ratio - 1) < 1e-10

# Saturation intensity: SI formula against a search for population one quarter.
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0]
time_au = const.physical_constants['atomic unit of time'][0]
field_au = const.physical_constants['atomic unit of electric field'][0]
wavelength = 2 * np.pi * c_au / omega * bohr
gamma_si = gamma / time_au
isat = np.pi * const.h * const.c * gamma_si / (3 * wavelength**3)


def field_from_intensity(intensity):
    return np.sqrt(2 * intensity / (const.epsilon_0 * const.c))


def resonant_population(intensity):
    rabi_ratio = dipole * field_from_intensity(intensity) / field_au / gamma
    return population(rabi_ratio, 0.0)


isat_search = brentq(lambda x: resonant_population(x) - 0.25, 1e3, 1e6)
assert abs(isat_search / isat - 1) < 1e-7

# Worked numbers; an intensity in W/m^2 is converted to eV/(s angstrom^2).
to_ev = 1 / (const.e * 1e20)
gamma_ev = gamma * hartree_ev
field_sat = field_from_intensity(isat)
rabi_ev = dipole * field_sat / field_au * hartree_ev
print("Hydrogen 1s-2p, nonrelativistic, no spin, heavy nucleus")
print(f"transition energy = {omega * hartree_ev:.5f} eV")
print(f"wavelength = {wavelength * 1e10:.3f} angstrom")
print(f"dipole length z = {dipole * bohr * 1e10:.6f} angstrom")
print(f"hbar = {const.hbar / const.e:.6e} eV s")
print(f"h c = {const.h * const.c / const.e * 1e10:.4f} eV angstrom")
print(f"hbar Gamma = {gamma_ev:.5e} eV")
print(f"Isat, formula = {isat * to_ev:.3f} eV/(s angstrom^2)")
print(f"Isat, search = {isat_search * to_ev:.3f} eV/(s angstrom^2)")
print(f"Isat, converted = {isat * 1e-4:.4f} W/cm^2")
print(f"e E0 at Isat = {field_sat * 1e-10:.5e} eV/angstrom")
print(f"hbar Omega at Isat = {rabi_ev:.5e} eV")
print("Steady state on resonance, from the master equation:")
for s0 in (0.1, 1.0, 10.0):
    rabi = np.sqrt(s0 / 2)
    rho = steady(rabi, 0.0)
    print(f"s0 = {s0:g}: intensity = {s0 * isat * to_ev:.2f} eV/(s angstrom^2)")
    print(f"  excited population = {rho[1, 1].real:.5f} (no unit)")
    print(f"  line width FWHM = {numerical_width(rabi) * gamma_ev:.5e} eV")
    print(f"  coherent fraction = {coherent_fraction(rho):.5f} (no unit)")
rho = steady(np.sqrt(5.0), 1.0)
print("Detuned case, s0 = 10, Delta = Gamma:")
print(f"  hbar Delta = {gamma_ev:.5e} eV")
print(f"  s = {10 / (1 + 4):.5f} (no unit)")
print(f"  excited population = {rho[1, 1].real:.5f} (no unit)")
print(f"  coherent fraction = {coherent_fraction(rho):.5f} (no unit)")
rho = steady(np.sqrt(0.5), 0.0, 0.5)
print("Dephased case, Omega^2 = Gamma^2/2, gamma = Gamma, Delta = 0:")
print(f"  excited population = {rho[1, 1].real:.5f} (no unit)")
print(f"  coherent fraction = {coherent_fraction(rho):.5f} (no unit)")
print("Further checks (no unit):")
for s, fraction in incoherent_results:
    print(f"  s = {s:.5f}: integrated incoherent part = {fraction:.5f}")
print("  omega = 200 Gamma, Omega = Gamma, Delta = 0.7 Gamma:")
print(f"  population, full drive in steps = {full_population:.6f}")
print(f"  population, rotating wave = {rwa_population:.6f}")
print(f"  mean continuum decay rate / golden rule = {decay_ratio:.5f}")
print(f"  classical / quantum coherent power = {classical_ratio:.8f}")
print("finished without a failed check")
```

Printed output:

```
Hydrogen 1s-2p, nonrelativistic, no spin, heavy nucleus
transition energy = 10.20427 eV
wavelength = 1215.023 angstrom
dipole length z = 0.394203 angstrom
hbar = 6.582120e-16 eV s
h c = 12398.4198 eV angstrom
hbar Gamma = 4.12588e-07 eV
Isat, formula = 4537.248 eV/(s angstrom^2)
Isat, search = 4537.248 eV/(s angstrom^2)
Isat, converted = 7.2695 W/cm^2
e E0 at Isat = 7.40085e-07 eV/angstrom
hbar Omega at Isat = 2.91744e-07 eV
Steady state on resonance, from the master equation:
s0 = 0.1: intensity = 453.72 eV/(s angstrom^2)
  excited population = 0.04545 (no unit)
  line width FWHM = 4.32726e-07 eV
  coherent fraction = 0.90909 (no unit)
s0 = 1: intensity = 4537.25 eV/(s angstrom^2)
  excited population = 0.25000 (no unit)
  line width FWHM = 5.83488e-07 eV
  coherent fraction = 0.50000 (no unit)
s0 = 10: intensity = 45372.48 eV/(s angstrom^2)
  excited population = 0.45455 (no unit)
  line width FWHM = 1.36840e-06 eV
  coherent fraction = 0.09091 (no unit)
Detuned case, s0 = 10, Delta = Gamma:
  hbar Delta = 4.12588e-07 eV
  s = 2.00000 (no unit)
  excited population = 0.33333 (no unit)
  coherent fraction = 0.33333 (no unit)
Dephased case, Omega^2 = Gamma^2/2, gamma = Gamma, Delta = 0:
  excited population = 0.16667 (no unit)
  coherent fraction = 0.33333 (no unit)
Further checks (no unit):
  s = 0.50000: integrated incoherent part = 0.33333
  s = 1.52027: integrated incoherent part = 0.60322
  omega = 200 Gamma, Omega = Gamma, Delta = 0.7 Gamma:
  population, full drive in steps = 0.201895
  population, rotating wave = 0.201613
  mean continuum decay rate / golden rule = 1.00321
  classical / quantum coherent power = 1.00000000
finished without a failed check
```
